\section*{Leptonic shift of the electromagnetic coupling at the Z mass}

\section{Problem}

Virtual lepton pairs make the strength of the electromagnetic interaction depend on momentum transfer. Let $\alpha$ be the fine-structure constant defined at $q^2=0$, with $1/\alpha=137.036$. The running coupling at $q^2=s>0$ is written
\begin{equation}
\alpha(s)=\frac{\alpha}{1-\Delta\alpha(s)},\qquad \Delta\alpha(s)=\operatorname{Re}P(s),
\label{def}
\end{equation}
where $P$ is the vacuum polarization subtracted at $q^2=0$, constructed below.

Find the one-loop contribution of the electron, muon and tau to $\Delta\alpha(M_Z^2)$, the share of each lepton, and the error made by dropping terms that vanish as $m^2/M_Z^2\to0$. Take $M_Z=91.19$ GeV and lepton masses $0.000511$, $0.105658$ and $1.77686$ GeV. Quark loops, $W$ loops and higher orders are excluded. Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, and $e^2=4\pi\alpha$. For each lepton,
\[
r=\frac{m^2}{s},\qquad L=\ln\frac1r .
\]

\section{First estimate by scaling}

The polarization function is dimensionless, and its loop integral diverges logarithmically: at large loop momentum $l$ it behaves as $\int dl/l$. Subtraction at $q^2=0$ cancels the region $l\gg M_Z$, where the external momentum hardly matters. For $l\ll m$ the mass cuts the integral off. What remains is the range $m<l<M_Z$, in which each factor of $e$ in momentum contributes about equally. With one factor of $\alpha/\pi$ for the loop and an unknown coefficient set to one,
\[
|\Delta\alpha|\sim\frac{\alpha}{\pi}\sum_{\text{leptons}}\ln\frac{M_Z}{m}
=\frac{\alpha}{2\pi}\sum_{\text{leptons}} L .
\]
The logarithms $L$ are $24.184$, $13.521$ and $7.876$, with sum $45.581$. Since $\alpha/\pi=2.323\times10^{-3}$, the estimate is
\[
|\Delta\alpha|\sim 2.323\times10^{-3}\times22.79=0.053 .
\]
The shares, in proportion to $L$, are 53, 30 and 17 percent. The mass enters the loop through $m^2$, so the neglected terms should be of order $(\alpha/\pi)\,r$, up to a possible logarithm. The tau has the largest value, $r=3.797\times10^{-4}$, which gives about $9\times10^{-7}$. Scaling fixes neither the sign nor the coefficients.

\section{Exact one-loop solution}

\subsection{From the loop to the coupling}

Denote one loop insertion in the photon line by $i\Pi^{\mu\nu}$, with
\[
\Pi^{\mu\nu}=(q^2g^{\mu\nu}-q^\mu q^\nu)\Pi(q^2).
\]
This transverse form is verified below. Between conserved currents the $q^\mu q^\nu$ terms drop out. Each further insertion, with its propagator, then multiplies the amplitude by $(iq^2\Pi)(-i/q^2)=\Pi$. The geometric series replaces the squared bare charge $e_0^2$ by $e_0^2/[1-\Pi(q^2)]$.

At one loop $\Pi=e_0^2F(q^2)$. The physical charge is defined by $e^2=e_0^2/[1-e_0^2F(0)]$, or $1/e_0^2=1/e^2+F(0)$. Hence
\[
\frac{e_0^2}{1-e_0^2F(q^2)}=\frac{1}{1/e_0^2-F(q^2)}
=\frac{e^2}{1-P(q^2)},\qquad
P=e^2[F(q^2)-F(0)].
\]
Each insertion may contain any lepton, so the contributions to $P$ add.

\subsection{The loop integral}

With $p=k+q$, the closed fermion loop gives a factor $-1$, the vertices $(-ie_0)^2$ and the propagators $i^2$. Their product is $-e_0^2$:
\[
i\Pi^{\mu\nu}=-e_0^2\int\!\frac{d^dk}{(2\pi)^d}\,
\frac{\operatorname{tr}[\gamma^\mu(\slashed k+m)\gamma^\nu(\slashed p+m)]}{(k^2-m^2)(p^2-m^2)} .
\]
Traces of an odd number of Dirac matrices vanish; the standard traces of two and four matrices give
\[
\operatorname{tr}[\cdots]=4\left[k^\mu p^\nu+k^\nu p^\mu-g^{\mu\nu}(k\cdot p-m^2)\right].
\]
Use $1/(AB)=\int_0^1dx\,[(1-x)A+xB]^{-2}$ with $A=k^2-m^2$ and $B=p^2-m^2$. Setting $l=k+xq$ turns the bracket into $l^2-D$, where
\[
D=m^2-x(1-x)q^2 .
\]
Insert $k=l-xq$ and $p=l+(1-x)q$ in the trace. Terms odd in $l$ integrate to zero, and $l^\mu l^\nu$ may be replaced by $g^{\mu\nu}l^2/d$. The trace becomes
\[
4\left\{g^{\mu\nu}\left[\left(\tfrac2d-1\right)l^2+x(1-x)q^2+m^2\right]-2x(1-x)q^\mu q^\nu\right\}.
\]

Define $J=\int\frac{d^dl}{(2\pi)^d}(l^2-D)^{-2}$ and $K=\int\frac{d^dl}{(2\pi)^d}\,l^2(l^2-D)^{-2}$. In dimensional regularization the integral of $\partial_\mu[l^\mu/(l^2-D)]$ vanishes. Since $1/(l^2-D)=(l^2-D)/(l^2-D)^2$, this reads
\[
0=d(K-DJ)-2K\quad\Longrightarrow\quad \left(\tfrac2d-1\right)K=-DJ .
\]
The coefficient of $g^{\mu\nu}$ is therefore $[-D+x(1-x)q^2+m^2]J=2x(1-x)q^2J$. This confirms the transverse form and gives
\[
i\Pi=-8e_0^2\int_0^1dx\,x(1-x)J(D).
\]

The subtraction needs $J(D)-J(m^2)$, because $D=m^2$ at $q^2=0$. The derivative of $J$ converges at $d=4$. With $l^0=il_4$, and $2\pi^2$ for the solid angle in four dimensions,
\begin{align*}
\frac{dJ}{dD}&=2\int\!\frac{d^4l}{(2\pi)^4}\frac1{(l^2-D)^3}
=-2i\,\frac{2\pi^2}{16\pi^4}\int_0^\infty\!\frac{l_E^3\,dl_E}{(l_E^2+D)^3}\\
&=-\frac{i}{4\pi^2}\,\frac1{4D}=-\frac{i}{16\pi^2D}.
\end{align*}
The radial integral follows from $u=l_E^2$:
\[
\frac12\int_0^\infty\left[\frac1{(u+D)^2}-\frac D{(u+D)^3}\right]du
=\frac12\left[\frac1D-\frac1{2D}\right]=\frac1{4D}.
\]
Thus $J(D)-J(m^2)=-(i/16\pi^2)\ln(D/m^2)$. The prefactor of $P$ is $8e^2/16\pi^2=2\alpha/\pi$. Restoring the propagator prescription $m^2\to m^2-i0$,
\begin{equation}
P(q^2)=\frac{2\alpha}{\pi}\int_0^1dx\,x(1-x)\ln\left[1-x(1-x)\frac{q^2}{m^2}-i0\right].
\label{P}
\end{equation}

\subsection{Real part at the Z mass}

Put $q^2=s>4m^2$, $\beta=\sqrt{1-4r}$ and $x=(1+v)/2$. Then $x(1-x)=(1-v^2)/4$, and the argument of the logarithm is $(v^2-\beta^2)/(4r)$. It is negative for $|v|<\beta$, where the logarithm acquires $-i\pi$. The real part contains the absolute value. Since the integrand is even in $v$,
\[
\Delta\alpha=\frac{\alpha}{3\pi}B,\qquad
B=\frac32\int_0^1dv\,(1-v^2)\ln\frac{|v^2-\beta^2|}{4r}.
\]
Integrate by parts with $v-v^3/3$ as the antiderivative of $1-v^2$. The boundary term vanishes at $v=0$, and also at $v=1$ because $1-\beta^2=4r$. If a symmetric interval around $v=\beta$ is excluded, the two boundary terms there cancel as its width goes to zero, leaving a principal value:
\[
B=-\mathrm{P}\!\!\int_0^1dv\,\frac{3v^2-v^4}{v^2-\beta^2}.
\]
Polynomial division gives
\[
\frac{3v^2-v^4}{v^2-\beta^2}=3-\beta^2-v^2+\frac{\beta^2(3-\beta^2)}{v^2-\beta^2},
\]
and
\[
\mathrm{P}\!\!\int_0^1\frac{dv}{v^2-\beta^2}=-\frac1{2\beta}\ln\frac{1+\beta}{1-\beta}.
\]
Therefore
\begin{align}
B&=-\frac83+\beta^2+\frac{\beta(3-\beta^2)}2\ln\frac{1+\beta}{1-\beta}\nonumber\\
&=-\frac53-4r+\beta(1+2r)\ln\frac{(1+\beta)^2}{4r}.
\label{exact}
\end{align}
The second line uses $\beta^2=1-4r$ and $(1+\beta)(1-\beta)=4r$.

For small $r$, $\beta=1-2r-2r^2+O(r^3)$. Consequently
\[
\beta(1+2r)=1-6r^2+O(r^3),\qquad
2\ln\frac{1+\beta}2=-2r-3r^2+O(r^3).
\]
The logarithm in (\ref{exact}) is $L+2\ln[(1+\beta)/2]$, so
\begin{equation}
B=L-\frac53-6r-r^2(6L+3)+O(r^3L).
\label{expansion}
\end{equation}
The first mass correction, $-6r$, carries no logarithm: the coefficient $\beta(1+2r)$ of $L$ has no term linear in $r$.

Expansion (\ref{expansion}) requires $s\gg4m^2$. In the opposite limit, $m^2\gg s$, the logarithm in (\ref{P}) is approximately $-x(1-x)s/m^2$. With $\int_0^1x^2(1-x)^2dx=1/30$ this gives $P\simeq-\alpha s/(15\pi m^2)$, so a very heavy lepton has little effect.

\subsection{Numbers}

The common factor is $\alpha/(3\pi)=7.74273\times10^{-4}$. Without mass corrections,
\begin{align*}
\Delta\alpha_e&=7.74273\times10^{-4}\,(24.1842-1.6667)=0.017435,\\
\Delta\alpha_\mu&=7.74273\times10^{-4}\,(13.5210-1.6667)=0.009178,\\
\Delta\alpha_\tau&=7.74273\times10^{-4}\,(7.8762-1.6667)=0.004808.
\end{align*}
The full expression (\ref{exact}) changes these values and gives the shares as follows.
\begin{center}
\begin{tabular}{lccc}
lepton & exact one-loop shift & share (\%) & mass correction\\
$e$ & 0.017435 & 55.5 & $-1.5\times10^{-13}$\\
$\mu$ & 0.009178 & 29.2 & $-6.2\times10^{-9}$\\
$\tau$ & 0.004806 & 15.3 & $-1.77\times10^{-6}$
\end{tabular}
\end{center}
The sum is
\[
\Delta\alpha(M_Z^2)=0.031419\simeq0.0314 .
\]
The mass corrections add up to $-1.78\times10^{-6}$, or $0.0057$ percent of the total in magnitude. The tau supplies 99.6 percent of them, because the correction grows as $m^2$. With leptons alone, the inverse coupling falls from $137.04$ to $137.036\,(1-0.031419)=132.73$.

The numerical check checks the difference of (\ref{P}) between $q^2=-16m^2$ and $q^2=-4m^2$ against a direct Euclidean loop quadrature, and (\ref{exact}) against parameter and dispersion integrals at the physical masses.

\section{Comparison}

The scaling estimate, $0.053$, exceeds the exact one-loop value by a factor of $1.7$. Two things account for this. The coefficient of $\ln(M_Z/m)$ is $2\alpha/(3\pi)$ instead of $\alpha/\pi$, which lowers the estimate to $0.0353$. The constant $-5/3$, counted once for each lepton, then subtracts $5\times7.743\times10^{-4}=0.0039$ and leaves $0.0314$.

The same constant explains the change in the shares. All three leptons have the same charge, so they differ through $L$ apart from the tiny mass terms. Subtracting an equal amount from each costs the tau the largest fraction of its contribution. Its share drops from 17 to 15 percent, while that of the electron rises from 53 to 55 percent.

For the mass terms, scaling gave $(\alpha/\pi)r_\tau\approx9\times10^{-7}$. The calculated leading term has magnitude $6r_\tau\,\alpha/(3\pi)=2r_\tau\,\alpha/\pi$, twice as large.

Dropping the masses is thus not what limits the answer. A further loop may be expected to contribute roughly $(\alpha/\pi)\Delta\alpha=7\times10^{-5}$, about 40 times the mass correction. This is an estimate of size, not a two-loop calculation. A positive contribution of that size would turn $0.031419$ into $0.03149$, which rounds to $0.0315$; the figure $0.0314$ therefore belongs to the one-loop approximation.

The definition through the real part also matters at this level. At $q^2=M_Z^2$ real lepton pairs can be produced, and the $-i\pi$ of the logarithm in (\ref{P}) on $|v|<\beta$ gives, for each lepton, $\operatorname{Im}P=-\frac{\alpha}{2}\int_0^\beta(1-v^2)\,dv=-\frac{\alpha}{3}\beta(1+2r)$. Since $\beta(1+2r)=1-6r^2+\dots$, the three leptons together give $\operatorname{Im}P\simeq-\alpha=-0.0073$. Using $|1-P|$ in place of $1-\operatorname{Re}P$ would raise the denominator in (\ref{def}) by a relative amount
\[
\frac{(\operatorname{Im}P)^2}{2(1-\Delta\alpha)^2}\simeq2.8\times10^{-5}.
\]
By contrast, increasing the input $M_Z$ by $0.01$ GeV changes $\Delta\alpha$ by $5\times10^{-7}$, which does not affect the rounded result.

\section*{Calculated quantities}
\begin{verbatim}
Z mass input: 91.19 GeV
inverse alpha at zero momentum: 137.035999 (dimensionless)
alpha/(3 pi): 7.7427315e-04 (dimensionless)
electron mass: 0.00051100 GeV
electron m^2/M_Z^2: 3.14012e-11 (dimensionless)
electron ln(M_Z^2/m^2): 24.18418 (dimensionless)
electron leading shift: 0.01743470 (dimensionless)
electron exact one-loop shift: 0.01743470 (dimensionless)
electron share of total: 55.49 percent
electron mass correction: -1.4588e-13 (dimensionless)
muon mass: 0.10565838 GeV
muon m^2/M_Z^2: 1.34250e-06 (dimensionless)
muon ln(M_Z^2/m^2): 13.52098 (dimensionless)
muon leading shift: 0.00917848 (dimensionless)
muon exact one-loop shift: 0.00917847 (dimensionless)
muon share of total: 29.21 percent
muon mass correction: -6.2369e-09 (dimensionless)
tau mass: 1.77685963 GeV
tau m^2/M_Z^2: 3.79675e-04 (dimensionless)
tau ln(M_Z^2/m^2): 7.87620 (dimensionless)
tau leading shift: 0.00480787 (dimensionless)
tau exact one-loop shift: 0.00480610 (dimensionless)
tau share of total: 15.30 percent
tau mass correction: -1.7694e-06 (dimensionless)
total leading shift: 0.03142105 (dimensionless)
total exact one-loop shift: 0.03141927 (dimensionless)
total rounded: 0.0314 (dimensionless)
total mass correction: -1.7757e-06 (dimensionless)
mass correction / total: -0.00565 percent
tau part of mass correction: 99.649 percent
lepton-only inverse alpha at M_Z: 132.7304 (dimensionless)
imaginary part of P at M_Z^2: -0.007297 (dimensionless)
shift change for M_Z + 0.01 GeV: 5.098e-07 (dimensionless)
next-order size estimate: 7.30e-05 (dimensionless)
Euclidean loop difference / alpha: 0.08786501 (dimensionless)
parameter difference / alpha: 0.08786501 (dimensionless)
\end{verbatim}
